# Intensity and Height Ratios of the Mollow Triplet: verification in Python

```python
"""Mollow triplet of a resonantly driven, radiatively damped two-level emitter.

Result under test: for Rabi frequency Omega >> Gamma (population decay rate)
the incoherent spectrum has a central line with 2 times the integrated
intensity and 3 times the peak height of each sideband.
Finite drive: weight ratio 2(2 Omega^2+Gamma^2)/(2 Omega^2-Gamma^2),
height ratio 3(1+Gamma^2/(4 Omega^2)+...).
Symbols: sm = |g><e|, nu = emission minus laser frequency, kappa = full width
of a Lorentzian spectrometer, p = excited population, y = <i(sm - sm^dagger)>.
Basis order: e, g. Tests use Gamma = 1; the example uses micro-eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

sm = np.array([[0, 0], [1, 0]], dtype=complex)
sp = sm.conj().T
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)


def liouvillian(ham, jumps):
    """Master-equation generator on row-major density matrices."""
    ident = np.eye(len(ham))
    gen = -1j * (np.kron(ham, ident) - np.kron(ident, ham.T))
    for rate, c in jumps:
        cc = c.conj().T @ c
        gen = gen + rate * (np.kron(c, c.conj()) - 0.5 * np.kron(cc, ident)
                            - 0.5 * np.kron(ident, cc.T))
    return gen


def steady_state(gen):
    dim = int(round(np.sqrt(len(gen))))
    mat = gen.copy()
    mat[0] = np.eye(dim).ravel()      # one redundant row becomes trace = 1
    rhs = np.zeros(dim * dim, dtype=complex)
    rhs[0] = 1
    return np.linalg.solve(mat, rhs).reshape(dim, dim)


def emitter(omega, gamma=1.0, detuning=0.0, extra=()):
    ham = 0.5 * omega * (sm + sp) + detuning * sp @ sm
    return liouvillian(ham, [(gamma, sm)] + list(extra))


def line_modes(gen):
    """Decay eigenvalues and weights; order: upper, central, lower line."""
    rho = steady_state(gen)
    start = rho @ sp - rho * np.trace(rho @ sp)
    lam, vec = np.linalg.eig(gen)
    weight = (sm.T.ravel() @ vec) * np.linalg.solve(vec, start.ravel())
    keep = np.argsort(abs(lam))[1:]
    keep = keep[np.argsort(lam[keep].imag)]
    return lam[keep], weight[keep]


def spectrum(modes, nu, kappa=0.0):
    lam, weight = modes
    nu = np.asarray(nu, dtype=float)[..., None]
    return np.sum(-weight / (lam - kappa / 2 + 1j * nu), axis=-1).real / np.pi


def peaks(modes, omega, gamma=1.0, kappa=0.0):
    """Central height, mean sideband height, upper sideband position."""
    found = []
    for sign in (1, -1):
        res = minimize_scalar(lambda x: -gamma * spectrum(modes, sign * x, kappa),
                              bounds=(omega - gamma, omega + gamma),
                              method="bounded", options={"xatol": 1e-9 * gamma})
        found.append((-res.fun / gamma, res.x))
    return (float(spectrum(modes, 0.0, kappa)),
            0.5 * (found[0][0] + found[1][0]), found[0][1])


def weight_ratio(modes):
    w = modes[1].real
    return w[1] / (0.5 * (w[0] + w[2]))


def closed_means(omega, gamma=1.0):
    den = gamma**2 + 2 * omega**2
    return omega**2 / den, 2 * omega * gamma / den


def closed_spectrum(nu, omega, gamma=1.0, kappa=0.0):
    p, y = closed_means(omega, gamma)
    split = np.sqrt(omega**2 - gamma**2 / 16)
    a = p - y**2 / 2
    b = (gamma * a / 4 + omega * p * y) / split
    hc, hs = gamma / 2 + kappa / 2, 3 * gamma / 4 + kappa / 2
    up, low = nu - split, nu + split
    return (p * hc / (hc**2 + nu**2) / 2
            + (a * hs - b * up) / (hs**2 + up**2) / 4
            + (a * hs + b * low) / (hs**2 + low**2) / 4) / np.pi


# Steady state, eigenvalues, spectrum, weights and total incoherent emission
for om in (0.8, 1.5, 5.0, 30.0):
    gen = emitter(om)
    rho = steady_state(gen)
    p, y = closed_means(om)
    assert abs(rho[0, 0] - p) < 1e-11
    assert abs(np.trace(rho @ sm) + 0.5j * y) < 1e-11
    modes = line_modes(gen)
    split = np.sqrt(om**2 - 1 / 16)
    expected = np.array([-0.75 - 1j * split, -0.5, -0.75 + 1j * split])
    assert np.allclose(modes[0], expected, atol=1e-9)
    grid = np.linspace(-2 * om - 2, 2 * om + 2, 301)
    assert np.allclose(spectrum(modes, grid), closed_spectrum(grid, om), atol=1e-10)
    assert abs(weight_ratio(modes) / (2 * (2 * om**2 + 1) / (2 * om**2 - 1)) - 1) < 1e-8
sat = 2 * 1.5**2
modes = line_modes(emitter(1.5))
area = quad(lambda x: float(spectrum(modes, x)), -np.inf, np.inf, limit=300)[0]
assert abs(area - sat**2 / (2 * (1 + sat)**2)) < 1e-6

# Sensor test: steady population of a weakly coupled detector, no regression
eps, kap, om = 1e-3, 0.5, 4.0
sensor_error = 0.0
for nu in (0.0, 1.3, 3.9, -4.2):
    ham = (np.kron(0.5 * om * (sm + sp), one) + nu * np.kron(one, sp @ sm)
           + eps * (np.kron(sm, sp) + np.kron(sp, sm)))
    rho = steady_state(liouvillian(ham, [(1.0, np.kron(sm, one)),
                                         (kap, np.kron(one, sm))]))
    count = np.trace(rho @ np.kron(one, sp @ sm)).real
    y = closed_means(om)[1]
    elastic = y**2 / 4 * (kap / 2) / (kap**2 / 4 + nu**2)
    pred = 2 * eps**2 / kap * (np.pi * closed_spectrum(nu, om, 1.0, kap) + elastic)
    sensor_error = max(sensor_error, abs(count / pred - 1))
assert sensor_error < 1e-4            # back-action is of order eps^2

# Strong-drive limits: intensity in frequency windows, heights, position
nu = np.linspace(-100, 300, 40001)
vals = spectrum(line_modes(emitter(200.0)), nu)
step = nu[1] - nu[0]
window_ratio = vals[nu < 100].sum() * step / (vals[nu >= 100].sum() * step)
assert abs(window_ratio - 2) < 0.02   # Lorentzian tails cross the window edges
centre, side, pos = peaks(line_modes(emitter(50.0)), 50.0)
height_coefficient = (centre / side / 3 - 1) * 50**2
shift_coefficient = (50 - pos) * 50
assert abs(height_coefficient - 0.25) < 0.01
assert abs(shift_coefficient - 0.5) < 0.01

# Dephasing, spectrometer width and detuning, all at strong drive
deph = 0.3
modes = line_modes(emitter(100.0, extra=[(deph / 2, sz)]))
centre, side, _ = peaks(modes, 100.0)
assert abs(centre / side - (3 + 2 * deph) / (1 + 2 * deph)) < 2e-3
assert abs(weight_ratio(modes) - 2) < 2e-3
centre, side, _ = peaks(line_modes(emitter(100.0)), 100.0, kappa=0.7)
assert abs(centre / side - (3 + 2 * 0.7) / (1 + 0.7)) < 2e-3
detuned = weight_ratio(line_modes(emitter(200.0, detuning=100.0)))
assert abs(detuned - 2 / (1 + 2 * 0.5**2)) < 2e-3

# Golden-rule factor: upper dressed state in a discretized cubic bath, T = 0
n_modes, alpha_test = 400, 1e-3
dw = 2.0 / n_modes
freq = (np.arange(n_modes) + 0.5) * dw
bath = np.diag(np.r_[0.0, freq])
couple = np.zeros_like(bath)
couple[0, 1:] = couple[1:, 0] = np.sqrt(alpha_test * freq**3 * dw)
ham = (np.kron(np.diag([0.5, -0.5]), np.eye(n_modes + 1)) + np.kron(one, bath)
       + np.kron(0.5 * np.ones((2, 2)), couple))
energy, states = np.linalg.eigh(ham)
surv = [abs(np.sum(states[0]**2 * np.exp(-1j * energy * t)))**2 for t in (100, 300)]
bath_ratio = np.log(surv[0] / surv[1]) / 200 / (np.pi / 2 * alpha_test)
assert abs(bath_ratio - 1) < 0.02     # level shift of order alpha remains

# Thermal mean of one oscillator displacement in a truncated number basis
nf, disp = 60, 0.3
low_op = np.diag(np.sqrt(np.arange(1, nf)), 1)
therm = np.exp(-np.arange(nf))
therm /= therm.sum()
mean_disp = np.sum(therm * np.diag(expm(disp * (low_op.T - low_op))))
assert abs(mean_disp - np.exp(-disp**2 / 2 / np.tanh(0.5))) < 1e-8

# Worked example: rough typical values for an InGaAs quantum dot, with the laser
# polarized along one of the two fine-structure exciton dipoles (two-level model)
life_ps, wave_nm, temp, drive = 700.0, 930.0, 4.0, 20.0
alpha, cutoff = 0.03, 2.2             # ps^2 and 1/ps
kappa, wander, binding = 0.5, 1.0, 2000.0   # micro-eV
hbar = const.hbar / const.e * 1e18    # micro-eV ps
kt = const.k * temp / const.e * 1e6
gamma = hbar / life_ps
photon = const.h * const.c / (wave_nm * 1e-9) / const.e
p, y = closed_means(drive, gamma)
modes = line_modes(emitter(drive, gamma))
centre, side, pos = peaks(modes, drive, gamma)


def density(w):
    return alpha * w**3 * np.exp(-(w / cutoff)**2)


w_drive = drive / hbar
occ = 1 / np.expm1(drive / kt)
down = hbar * np.pi / 2 * density(w_drive) * (occ + 1)
up = hbar * np.pi / 2 * density(w_drive) * occ
flip = down + up
plus = np.array([[1], [1]], dtype=complex) / np.sqrt(2)
minus = np.array([[1], [-1]], dtype=complex) / np.sqrt(2)
jumps = [(down, minus @ plus.T), (up, plus @ minus.T)]
ph_modes = line_modes(emitter(drive, gamma, extra=jumps))
ph_c, ph_s, _ = peaks(ph_modes, drive, gamma)
assert abs(ph_c / ph_s / ((3 * gamma + 2 * flip) / (gamma + 2 * flip)) - 1) < 3e-3
exponent = quad(lambda w: density(w) / w**2 / np.tanh(hbar * w / (2 * kt)),
                1e-9, 8 * cutoff)[0]
sp_c, sp_s, _ = peaks(modes, drive, gamma, kappa)
all_c, all_s, _ = peaks(ph_modes, drive, gamma, kappa)
elastic_height = y**2 / 4 / (np.pi * kappa / 2)
det_ratio = weight_ratio(line_modes(emitter(drive, gamma, wander)))
xx_shift = np.linalg.eigvalsh([[0, drive / 2], [drive / 2, -binding]])[1]
pm = wave_nm**2 * drive * 1e-6 / (photon * wave_nm) * 1e3

print("TESTS (Gamma = 1)")
print(f"sensor vs closed spectrum, largest relative error: {sensor_error:.1e}")
print(f"window intensity ratio at Omega/Gamma = 200: {window_ratio:.4f}")
print(f"height-ratio coefficient of (Gamma/Omega)^2: {height_coefficient:.4f}")
print(f"inward peak shift times Omega/Gamma^2: {shift_coefficient:.4f}")
print(f"weight ratio at detuning Omega/2: {detuned:.4f}")
print(f"bath decay rate / golden-rule rate: {bath_ratio:.4f}")
print("Omega/Gamma, weight ratio, height ratio")
for om in (3.0, 5.0, 10.0, 20.0, 50.0):
    m = line_modes(emitter(om))
    c, s, _ = peaks(m, om)
    print(f"  {om:4.0f}  {weight_ratio(m):.4f}  {c / s:.4f}")
print("EXAMPLE INPUTS")
print(f"lifetime: {life_ps:.0f} ps; wavelength: {wave_nm:.0f} nm")
print(f"temperature: {temp:.0f} K; Rabi energy: {drive:.1f} micro-eV")
print(f"phonon alpha: {alpha:.3f} ps^2; cutoff: {cutoff:.1f} 1/ps")
print(f"spectrometer full width: {kappa:.2f} micro-eV")
print(f"residual detuning: {wander:.1f} micro-eV")
print(f"biexciton binding: {binding:.0f} micro-eV")
print("EXAMPLE RESULTS, RADIATIVE MODEL")
print(f"photon energy: {photon:.4f} eV")
print(f"hbar Gamma: {gamma:.4f} micro-eV; Omega/Gamma: {drive / gamma:.2f}")
print(f"excited population: {p:.5f}; mean y: {y:.5f}")
print(f"elastic fraction of emission: {y**2 / 4 / p:.3e}")
print(f"central full width: {-2 * modes[0][1].real:.4f} micro-eV")
print(f"sideband full width: {-2 * modes[0][0].real:.4f} micro-eV")
print(f"sideband maximum: {pos:.4f} micro-eV from laser")
print(f"Rabi energy as wavelength offset: {pm:.2f} pm")
print(f"central weight: {modes[1][1].real:.5f}")
print(f"one sideband weight: {modes[1][0].real:.5f}")
print(f"weight ratio: {weight_ratio(modes):.4f}")
print(f"central height: {centre:.5f} per micro-eV")
print(f"sideband height: {side:.5f} per micro-eV")
print(f"height ratio: {centre / side:.4f}")
print("EXAMPLE, NEGLECTED EFFECTS")
print(f"thermal energy kT: {kt:.1f} micro-eV; phonon number: {occ:.2f}")
print(f"phonon flip rate times hbar: {flip:.4f} micro-eV")
print(f"phonon flip rate / Gamma: {flip / gamma:.4f}")
print(f"height ratio with phonon flips: {ph_c / ph_s:.3f}")
print(f"zero-phonon fraction of emission: {np.exp(-exponent):.3f}")
print(f"height ratio with spectrometer only: {sp_c / sp_s:.3f}")
print(f"height ratio with phonons and spectrometer: {all_c / all_s:.3f}")
print(f"elastic / central height in spectrometer: {elastic_height / sp_c:.4f}")
print(f"weight ratio with residual detuning: {det_ratio:.4f}")
print(f"exciton shift by biexciton level: {xx_shift:.4f} micro-eV")
print(f"counter-rotating scale Omega/omega_L: {drive * 1e-6 / photon:.2e}")
print("done: every assertion held")
```

Output:

```
TESTS (Gamma = 1)
sensor vs closed spectrum, largest relative error: 3.2e-06
window intensity ratio at Omega/Gamma = 200: 2.0039
height-ratio coefficient of (Gamma/Omega)^2: 0.2492
inward peak shift times Omega/Gamma^2: 0.5002
weight ratio at detuning Omega/2: 1.3334
bath decay rate / golden-rule rate: 0.9869
Omega/Gamma, weight ratio, height ratio
     3  2.2353  3.0149
     5  2.0816  3.0207
    10  2.0201  3.0069
    20  2.0050  3.0018
    50  2.0008  3.0003
EXAMPLE INPUTS
lifetime: 700 ps; wavelength: 930 nm
temperature: 4 K; Rabi energy: 20.0 micro-eV
phonon alpha: 0.030 ps^2; cutoff: 2.2 1/ps
spectrometer full width: 0.50 micro-eV
residual detuning: 1.0 micro-eV
biexciton binding: 2000 micro-eV
EXAMPLE RESULTS, RADIATIVE MODEL
photon energy: 1.3332 eV
hbar Gamma: 0.9403 micro-eV; Omega/Gamma: 21.27
excited population: 0.49945; mean y: 0.04696
elastic fraction of emission: 1.104e-03
central full width: 0.9403 micro-eV
sideband full width: 1.4105 micro-eV
sideband maximum: 19.9778 micro-eV from laser
Rabi energy as wavelength offset: 13.95 pm
central weight: 0.24972
one sideband weight: 0.12459
weight ratio: 2.0044
central height: 0.16945 per micro-eV
sideband height: 0.05645 per micro-eV
height ratio: 3.0016
EXAMPLE, NEGLECTED EFFECTS
thermal energy kT: 344.7 micro-eV; phonon number: 16.74
phonon flip rate times hbar: 0.0300 micro-eV
phonon flip rate / Gamma: 0.0319
height ratio with phonon flips: 2.882
zero-phonon fraction of emission: 0.909
height ratio with spectrometer only: 2.652
height ratio with phonons and spectrometer: 2.586
elastic / central height in spectrometer: 0.0063
weight ratio with residual detuning: 1.9944
exciton shift by biexciton level: 0.0500 micro-eV
counter-rotating scale Omega/omega_L: 1.50e-05
done: every assertion held
```
